# Tunnelling leakage of high-permittivity gate dielectrics at equal capacitance

In a strongly miniaturized field-effect transistor, the gate controls the channel through a capacitor whose insulator, if made of SiO2, is only a few atomic layers thick. Thinning the insulator raises the capacitance, but electrons then tunnel through it. A material of higher permittivity gives the same capacitance with a thicker layer, which should suppress tunnelling. The difficulty is that such materials tend to have a lower barrier for electrons in silicon. Does the added thickness outweigh the lost barrier height, and which of SiO2, Si3N4, Al2O3, HfO2 and TiO2 leaks least?

## Back-of-envelope argument

Let $\kappa$ be the relative permittivity and $t$ the physical thickness. The capacitance per area is $\epsilon_0\kappa/t$. The equivalent oxide thickness $d$ is the thickness of SiO2, with $\kappa_{\rm ox}=3.9$, that has the same capacitance:

$$\frac{\epsilon_0\kappa}{t}=\frac{\epsilon_0\kappa_{\rm ox}}{d}\quad\Rightarrow\quad t=\frac{\kappa}{\kappa_{\rm ox}}\,d .$$

Inside a barrier that rises $\phi$ above the electron's energy, the wave function decays at a rate proportional to $\sqrt{m\phi}$, where $m$ is the tunnelling mass. The leakage exponent is proportional to rate times thickness, so at fixed $d$

$$S_0\propto \kappa\sqrt{m\phi}\equiv f .$$

Permittivity enters linearly and barrier height only as a square root. Going from SiO2 to HfO2, with the rough inputs given below, multiplies the thickness by 5.6 and $\sqrt{m\phi}$ by $0.474/1.245=0.38$. The exponent grows by $5.6\times0.38\approx2.1$, so HfO2 wins clearly.

The same estimate puts TiO2 far ahead of all the others, because its permittivity is about 80. That conclusion is wrong for a barrier of about 0.1 eV. Such a barrier is smaller than the energy an electron gains from the oxide voltage, and it is only a few times the thermal energy. The estimate has to be replaced by a calculation that includes both effects.

## Inputs and assumptions

The inputs are rough literature-size values, not results. The mass $m$ is in units of the free-electron mass $m_e$ from here on, and $\phi$ is the conduction-band offset to silicon. The thickness is for $d=1$ nm.

| | $\kappa$ | $\phi$ (eV) | $m$ | $t$ (nm) | $f$ (eV$^{1/2}$) |
|---|---|---|---|---|---|
| SiO2 | 3.9 | 3.1 | 0.50 | 1.00 | 4.86 |
| Si3N4 | 7 | 2.4 | 0.50 | 1.79 | 7.67 |
| Al2O3 | 9 | 2.8 | 0.30 | 2.31 | 8.25 |
| HfO2 | 22 | 1.5 | 0.15 | 5.64 | 10.44 |
| TiO2 | 80 | 0.1 | 1.00 | 20.5 | 25.30 |

The fall of offset with permittivity is a trend, not a rule: Al2O3 has both a higher permittivity and a higher offset than Si3N4. The TiO2 offset is near zero and uncertain by a few tenths of an eV, so its consequences are examined over a range.

The model has one parabolic band in the insulator, motion along the normal only, and a single uniform layer. It leaves out the image force, traps, scattering, interlayers and hole current. The barrier is measured from a reference energy at which electrons are plentiful, and $\phi$ is set equal to the band offset. Electrons that sit above the silicon band edge see a slightly lower barrier. At 0.5 V and $d=1$ nm, a barrier lower by 0.2 eV takes about 2 off the HfO2 exponent of 25 found below and less than 1 off those of Al2O3, Si3N4 and SiO2, which leaves their order unchanged. For TiO2 it makes the barrier still weaker. The image force acts in the same direction and is not small for TiO2: at its field of 0.024 V/nm and an optical permittivity near 6.5, the lowering is roughly 0.04 to 0.07 eV, comparable with the 0.1 eV offset. The TiO2 numbers below therefore describe the model barrier rather than a real film.

## Equal capacitance means equal voltage

A fair comparison holds the charge on the gate fixed, and with it the displacement $D$. The field in the insulator is $D/(\epsilon_0\kappa)$, so the voltage across it is

$$V=\frac{D}{\epsilon_0\kappa}\,t=\frac{D}{\epsilon_0\kappa}\,\frac{\kappa d}{\kappa_{\rm ox}}=\frac{D\,d}{\epsilon_0\kappa_{\rm ox}} .$$

The permittivity cancels. At equal $d$ every material carries the same voltage, while the field is weaker in the thicker layers. A discretized Poisson equation for the insulator in series with a semiconductor layer confirms this: the insulator takes the fraction 0.600 of the voltage for all five materials. At equal physical thickness the fraction ranges from 0.068 to 0.600.

## The tunnelling exponent

Under the barrier $U(x)$ the Schrödinger equation reads $\psi''=q^2\psi$, with

$$q(x)=\frac{\sqrt{2m\,m_e\,(U(x)-E)}}{\hbar} .$$

Write $\psi=e^{-W}$. Then $\psi'=-W'\psi$ and $\psi''=(W'^2-W'')\psi$, so

$$W'^2-W''=q^2 .$$

If $q$ changes little over one decay length, that is if $|q'|\ll q^2$, the term $W''$ is small and $W'\approx q$. The amplitude falls by $e^{-\int q\,dx}$ and the transmitted probability by its square, $e^{-S}$, with

$$S=2\int q\,dx$$

taken over the region where $U>E$. The condition fails close to a point where $U=E$. For an opaque barrier this changes the factor in front of the exponential, not the leading exponent.

It is convenient to define

$$c=\frac{2\sqrt{2m_e}}{\hbar}=10.246\ \text{nm}^{-1}\,\text{eV}^{-1/2},$$

so that $2q=c\sqrt{m(U-E)}$ with energies in eV and lengths in nm.

**Flat barrier.** At negligible voltage $U-E=\phi$ throughout, and

$$S_0=c\,t\sqrt{m\phi}=\frac{c\,d}{\kappa_{\rm ox}}\;\kappa\sqrt{m\phi} .$$

This is the scaling asked for. At $d=1$ nm the coefficient of $f$ is $10.246/3.9=2.627$ eV$^{-1/2}$, so SiO2 has $S_0\approx2.627\times4.86\approx12.8$ and HfO2 has $2.627\times10.44\approx27.4$. As a test, the Schrödinger equation was solved numerically for all five flat barriers. The growth of $-\ln(\text{transmission})$ with $d$ agrees with this law to a relative $2\times10^{-6}$.

At fixed physical thickness the factor $\kappa$ is absent and only $\sqrt{m\phi}$ remains. It falls steadily down the table, from 1.245 to 0.316 eV$^{1/2}$, so SiO2 would then have the largest flat-barrier exponent. The advantage of the other materials comes from the thickness that their permittivity allows.

**When permittivity pays.** From $\ln f=\ln\kappa+\tfrac12\ln(m\phi)$, a material beats SiO2 in $f$ when

$$\Delta\ln\kappa+\tfrac12\,\Delta\ln(m\phi)>0\quad\Leftrightarrow\quad\frac{\Delta\ln(m\phi)}{\Delta\ln\kappa}>-2 ,$$

where $\Delta$ is the difference from SiO2 and $\Delta\ln\kappa>0$. The product $m\phi$ may fall, but more slowly than $\kappa^{-2}$. For HfO2 the ratio is $-1.12$, which satisfies the condition. For TiO2 it is $-0.91$, which satisfies it too. The criterion inherits the flat-barrier assumption, and for TiO2 that assumption does not hold.

## Finite voltage

Let $w=eV$ be the energy gained across the insulator. The barrier slopes down as $U=\phi-wx/t$, with energy counted from the reference. For an electron at energy $E$, let $b=\phi-E$ be the barrier height it meets at the entrance. With $s=x/t$,

$$S=c\,t\sqrt m\int_0^{s_1}\!\sqrt{b-ws}\;ds,\qquad s_1=\min(1,\,b/w).$$

The antiderivative of $\sqrt{b-ws}$ is $-\frac{2}{3w}(b-ws)^{3/2}$. The upper limit contributes $(b-w)^{3/2}$ if $b>w$, and zero if the electron emerges into the insulator's conduction band before the far side. Hence

$$S(E)=\frac{2\,c\,t\sqrt m}{3w}\left[b^{3/2}-(b-w)_+^{3/2}\right],$$

where $(y)_+$ is $y$ for positive $y$ and zero otherwise. Numerical quadrature of the integral at $E=0$ confirms the expression in both regimes.

**Small voltage.** Take $E=0$, so $b=\phi$, and set $v=w/\phi<1$. Dividing by $S_0$ gives

$$\frac{S}{S_0}=\frac{2}{3v}\left[1-(1-v)^{3/2}\right].$$

With $(1-v)^{3/2}=1-\frac32v+\frac38v^2+\frac1{16}v^3+\dots$ this becomes

$$\frac{S}{S_0}=1-\frac v4-\frac{v^2}{24}-\dots$$

All materials share the same $w$, so a low offset means a large $v$ and a larger loss. At 0.5 V, SiO2 has $v=0.16$ and loses 4% of its exponent, while HfO2 has $v=0.33$ and loses 9%. At this voltage the loss narrows the advantage of HfO2 without removing it.

**Large voltage.** If $w>\phi$, the second term vanishes. This is the Fowler–Nordheim regime:

$$S=\frac{2\,c\,d}{3\,\kappa_{\rm ox}\,w}\;\kappa\sqrt m\,\phi^{3/2} .$$

The figure of merit is now $f\phi$, which punishes a low barrier more strongly. In eV$^{3/2}$ it is $4.86\times3.1=15.1$ for SiO2, 18.4 for Si3N4, 23.1 for Al2O3, 15.7 for HfO2 and 2.5 for TiO2. For electrons at the reference energy, and at voltages above 3.1 V so that the formula covers all five, Al2O3 would lead and HfO2 would be nearly level with SiO2. Such voltages belong to layers much thicker than 1 nm, since across 1 nm of SiO2 they would mean a field above 3 V/nm. The best material therefore depends on the voltage as well as on $f$. With the present inputs, the general formula for $S$ at $E=0$ puts the change of leader from HfO2 to Al2O3 near 1.5 V.

## Thermal electrons

An electron does not have to tunnel at the reference energy. It may first be thermally excited to energy $E$, at the cost of a Boltzmann factor $e^{-E/kT}$, and then meet a lower barrier. The leading contribution has the smallest total exponent:

$$G=\min_{0\le E\le\phi}\left[\frac{E}{kT}+S(E)\right].$$

Choosing $E=\phi$ makes $S=0$, so at any voltage

$$G\le\frac{\phi}{kT} .$$

Neither thickness nor mass appears in this ceiling. Once electrons pass over the barrier, a thicker layer cannot raise the exponent further in this model.

**Small voltage.** For a flat barrier, $S(E)=c\,t\sqrt{m(\phi-E)}$ is a concave function of $E$, and adding the straight line $E/kT$ leaves it concave. A concave function on an interval has its minimum at an end, so

$$G=\min\left(S_0,\ \frac{\phi}{kT}\right).$$

A scan over energy confirms this for all five materials. For HfO2 at 300 K the two candidates are 27.4 and 58.0 at $d=1$ nm. Since $S_0$ grows in proportion to $d$, they meet at $d=58.0/27.4\approx2.1$ nm, beyond which further thickness no longer raises the HfO2 exponent. For TiO2 the candidates are 66.5 and 3.87, so the large tunnelling exponent is irrelevant.

**Finite voltage.** Raising $E$ by a small amount costs $1/kT$ per unit energy and saves

$$\frac{dS}{db}=\frac{c\,t\sqrt m}{w}\left[\sqrt b-\sqrt{(b-w)_+}\right].$$

For $b<w$ the saving grows with $b$. For $b>w$ the bracket equals $w/(\sqrt b+\sqrt{b-w})$, which falls with $b$. The largest possible saving is therefore at $b=w$, where it is $c\,t\sqrt m/\sqrt w$. If this is below $1/kT$, that is if

$$c\,t\sqrt m\;kT<\sqrt w ,$$

thermal excitation never pays and $G=S(0)$. For HfO2 at 0.5 V and 300 K, with $kT=0.02585$ eV, the left side is $10.246\times5.641\times\sqrt{0.15}\times0.02585=0.58$ and the right side is $\sqrt{0.5}=0.71$, in eV$^{1/2}$. The condition holds. It holds more easily for SiO2, Si3N4 and Al2O3, whose $t\sqrt m$ is smaller.

For TiO2 the left side is $10.246\times20.513\times0.02585=5.4$, and the condition fails. Here $\phi<w$, so $S=\frac{2ct\sqrt m}{3w}b^{3/2}$ at every energy. Cost and saving balance at a height $b=u$ given by

$$\frac{1}{kT}=\frac{c\,t\sqrt m}{w}\sqrt u\quad\Rightarrow\quad u=\left(\frac{w}{c\,t\sqrt m\;kT}\right)^2 .$$

Because $S$ is convex in this regime, the balance point is the minimum, provided $u<\phi$. Its tunnelling part is

$$S=\frac23\,u\left(\frac{c\,t\sqrt m}{w}\sqrt u\right)=\frac{2u}{3kT},$$

and adding the thermal part $(\phi-u)/kT$ gives

$$G=\frac{\phi}{kT}-\frac{u}{3kT} .$$

With the numbers, $u=[0.5/(210.2\times0.02585)]^2\approx0.0085$ eV. In this estimate the favoured electrons lie 0.0915 eV above the reference, just below the barrier top, and $G=3.87-0.11=3.76$. Their tunnelling exponent $2u/(3kT)$ is only about 0.2, so the barrier they meet is not opaque and their energy is approximate.

## Comparison at 1 nm, 0.5 V and 300 K

For HfO2 the tunnelling exponent at the reference energy is

$$S=\frac{2\times10.246\times5.641\times\sqrt{0.15}}{3\times0.5}\left[1.5^{3/2}-1.0^{3/2}\right]=29.85\times0.837=25.0 .$$

The other materials follow in the same way. The last column is $-\ln$ of the Boltzmann average of the transmission obtained by solving the Schrödinger equation. That solution also needs electrodes: their mass is set to $m_e$, and an electron at the reference energy is given 0.1 eV of kinetic energy in the emitting one. These choices affect the factor in front of the exponential, not the exponent $S$.

| | $S(0)$ | $\phi/kT$ | $G$ | solved |
|---|---|---|---|---|
| HfO2 | 25.0 | 58.0 | 25.0 | 25.3 |
| Al2O3 | 20.7 | 108.3 | 20.7 | 21.3 |
| Si3N4 | 19.1 | 92.8 | 19.1 | 19.0 |
| SiO2 | 12.2 | 119.9 | 12.2 | 12.5 |
| TiO2 | 8.9 | 3.9 | 3.8 | 3.0 |

From least to most leaky the order is HfO2, Al2O3, Si3N4, SiO2, TiO2. The numerical solution gives the same order. The figure of merit $f$ orders the first four correctly and places TiO2 at the wrong end.

Differences in $G$ convert to decades of leakage on division by $\ln10=2.303$. HfO2 gains $(24.99-12.23)/2.303\approx5.5$ decades over SiO2, Al2O3 gains 3.7 and Si3N4 gains 3.0, while TiO2 loses 3.7. These figures contain the exponential alone. The solved values differ from $G$ by between $-0.8$ and $+0.6$, so for these five cases, and with these electrodes, the omitted factor in the averaged transmission lies between about 0.5 and 2.2.

The largest of these factors belongs to TiO2. Transmission cannot exceed one, so electrons above the barrier contribute at most $e^{-3.87}$ to the average. The solved average is $e^{-2.97}$. Their ratio is $e^{-0.90}\approx0.41$, so at least 59% of the average comes from electrons that tunnel below the barrier top. The average adds the contributions of all energies, below and above the top, whereas $G$ records the single best one.

## How secure is the order?

When tunnelling at the reference energy dominates, $S\propto\sqrt m$ at fixed voltage. Two neighbours exchange places if the ratio of their masses changes by the square of the ratio of their exponents. That factor is 1.46 for HfO2 and Al2O3, 1.18 for Al2O3 and Si3N4, and 2.43 for Si3N4 and SiO2. The masses are rough inputs that cannot be trusted to 18%, so Al2O3 and Si3N4 should be regarded as close. The lead of HfO2 over Al2O3 is a ratio of only $24.99/20.67=1.21$ in exponent. Since $S\propto\kappa$, it vanishes if the permittivity of HfO2 is about 18 instead of 22, and it also vanishes for an offset near 1.1 eV or a mass near 0.10. Rough inputs can move that far, so first place for HfO2 holds for the inputs used here and is not secure beyond them. SiO2 lies well below all three.

The place of TiO2 depends on its offset. Because of the ceiling, it can pass SiO2 in exponent only if

$$\phi>kT\,G_{\rm SiO_2}=0.02585\times12.23=0.316\ \text{eV}.$$

For the exponent $G$ this is a necessary condition, whatever the TiO2 mass. In the full leakage, a factor of order one in front of the exponential shifts the crossing by an energy of order $kT$. To pass HfO2 the offset would have to exceed $0.02585\times24.99\approx0.65$ eV. The first threshold lies within the stated uncertainty of a few tenths of an eV, so last place is a result for a small offset and not a certainty about every TiO2 interface. As a test, the offset was doubled to 0.2 eV and the mass set to 0.3, 1 and 3. The solved exponents are 5.8, 7.0 and 8.0, all well below the 12.5 of SiO2.

Cooling does not rescue TiO2 at the nominal offset and mass. Without thermal help its exponent rises only to the cold value $S(0)=8.9$, which is still below the 12.2 of SiO2. Since $S(0)\propto\sqrt m$, a mass about twice as large would reverse this cold comparison. With the nominal inputs, the barrier at 0.5 V is too low even for electrons at the reference energy.

The scaling $\kappa\sqrt{m\phi}$ is thus a sound guide at fixed equivalent oxide thickness when two conditions hold: the voltage energy is well below the offset, and $S_0$ is well below $\phi/kT$. Leakage through traps lies outside it and can change the measured order. So does a thin interfacial SiO2 layer, which uses up part of the thickness budget. It shrinks the differences between the materials, and it can change their order if it is thicker under one material than under another. Even an equal layer can do so: electrons that cross it first enter the second layer with its barrier lowered by the voltage already dropped, which costs a low-offset material most. With half of $d=1$ nm taken by SiO2 and 1.2 V in total, the formula for $S$ gives 8.6 for the HfO2 part and 8.9 for the Al2O3 part, although HfO2 leads at that voltage without the interlayer. The full set of computed values is in the numerical output below.

## Computed values

```
EOT 1.0 nm; dielectric voltage 0.5 V; temperature 300 K; kT 0.02585 eV
2*sqrt(2 m_e)/hbar = 10.246 per nm per sqrt(eV)
electrode: kinetic energy 0.1 eV, mass 1.0 m_e
Poisson test: dielectric share of voltage 0.6000 at equal EOT
  at equal thickness 1 nm: 0.068 to 0.600
Rough inputs: kappa, phi (eV), mass (m_e); then thickness (nm), field (V/nm)
  SiO2     3.9   3.1   0.50    1.000   0.5000
  Si3N4    7.0   2.4   0.50    1.795   0.2786
  Al2O3    9.0   2.8   0.30    2.308   0.2167
  HfO2    22.0   1.5   0.15    5.641   0.0886
  TiO2    80.0   0.1   1.00   20.513   0.0244
sqrt(m phi) and kappa*sqrt(m phi) (sqrt(eV)); flat-barrier exponent S0
  SiO2     1.245    4.86   12.76
  Si3N4    1.095    7.67   20.15
  Al2O3    0.917    8.25   21.67
  HfO2     0.474   10.44   27.42
  TiO2     0.316   25.30   66.47
Exponents at voltage: S(E=0), ceiling phi/kT, complete G; best E (eV)
  SiO2     12.23  119.91   12.23   0.0000
  Si3N4    19.06   92.84   19.06   0.0000
  Al2O3    20.67  108.31   20.67   0.0000
  HfO2     24.99   58.02   24.99   0.0000
  TiO2      8.86    3.87    3.76   0.0915
Solved -log(thermal transmission), and its excess over G
  SiO2     12.53    0.30
  Si3N4    19.04   -0.02
  Al2O3    21.27    0.59
  HfO2     25.32    0.33
  TiO2      2.97   -0.79
Relative to SiO2: log10 of exp(-G) ratio; slope of ln(m phi) on ln(kappa)
  Si3N4    -2.97   -0.44
  Al2O3    -3.67   -0.73
  HfO2     -5.54   -1.12
  TiO2      3.68   -0.91
Mass-ratio change that would exchange neighbours (factor)
  HfO2 / Al2O3: 1.46
  Al2O3 / Si3N4: 1.18
  Si3N4 / SiO2: 2.43
TiO2 offset needed to pass SiO2: above 0.316 eV
TiO2 trial, offset 0.2 eV: solved exponent by mass (m_e)
  0.3: 5.75; 1.0: 6.98; 3.0: 7.95
largest slope error: flat 1.8e-06, biased 1.1e-04 (relative)
ranking by kappa*sqrt(m phi): TiO2 > HfO2 > Al2O3 > Si3N4 > SiO2
ranking by complete exponent: HfO2 > Al2O3 > Si3N4 > SiO2 > TiO2
```
